# Thermal enhancement of field emission through an oxide barrier: verification in Python

```python
"""Temperature factor of field emission through a triangular oxide barrier.

Result under test: J(T)/J(0) = pi*x/sin(pi*x), x = kT/d, 0 < x < 1, where
d = hbar*e*F/(2*sqrt(2*m*phi)) is the energy over which the tunnelling
probability grows by a factor e.  phi: barrier above the Fermi level,
F: oxide field, m: oxide tunnelling mass.  Energies are in eV, lengths in nm,
fields in V/nm, masses in free-electron masses; the emitter mass is 1.
Energy eps is measured from the emitter Fermi level; k is the conserved
transverse wave number.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy, expit

# Inputs: round model values, rough for a metal gate on thermal SiO2
PHI, MASS, FIELD = 3.2, 0.42, 0.8
THICKNESS, FERMI, EPS_OPTICAL = 10.0, 10.0, 2.1
TEMPERATURES = [300.0, 400.0, 500.0, 700.0]
BARRIER_DROP = 0.010      # eV, trial fall of the barrier on heating
BREAKDOWN_CHARGE = 1.0    # C/cm2, rough size

KB = sc.k / sc.e                                    # eV/K
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18         # eV nm2
IMAGE = sc.e / (16 * np.pi * sc.epsilon_0 * EPS_OPTICAL) * 1e9   # eV nm
UNIT = 2 * sc.e**2 / sc.h * 1e14                    # A/cm2 per (eV/nm2)
PREFACTOR = UNIT * MASS / (4 * np.pi * C)           # A/cm2 per eV2


def gauss_nodes(a, b, panels, order=8):
    x, w = np.polynomial.legendre.leggauss(order)
    half = (b - a) / panels / 2
    middle = a + half * (2 * np.arange(panels) + 1)
    return (middle[:, None] + half * x).ravel(), np.tile(half * w, panels)


def energy_nodes(scale):
    low, wl = gauss_nodes(-25 * scale, 0.0, 40)
    high, wh = gauss_nodes(0.0, 4.5, 90)
    return np.concatenate([low, high]), np.concatenate([wl, wh])


def occupation(eps, kT):
    return (eps < 0) * 1.0 if kT == 0 else expit(-eps / kT)


def normal_supply(w, kT):
    """Occupation summed over transverse energy at fixed w."""
    return np.maximum(-w, 0) if kT == 0 else kT * np.logaddexp(0, -w / kT)


def triangle_action(barrier, field=FIELD):
    return 4 / 3 * np.sqrt(MASS / C) * np.maximum(barrier, 0)**1.5 / field


def energy_scale(phi, field):
    return field / (2 * np.sqrt(MASS * phi / C))


def integrated_action(barrier, image):
    """Quadrature of twice the decay constant between turning points."""
    b = np.maximum(np.atleast_1d(barrier), 2 * np.sqrt(FIELD * image))
    half = np.sqrt(np.maximum(b**2 - 4 * FIELD * image, 0)) / (2 * FIELD)
    theta, wt = gauss_nodes(-np.pi / 2, np.pi / 2, 16)
    z = (b / (2 * FIELD))[:, None] + half[:, None] * np.sin(theta)
    integral = (np.cos(theta)**2 / np.sqrt(z)) @ wt
    return 2 * np.sqrt(MASS * FIELD / C) * half**2 * integral


def normal_integral(action, scale, kT, phi=PHI):
    w, weight = energy_nodes(scale)
    return np.sum(weight * normal_supply(w, kT) * np.exp(-action(phi - w)))


def thermal_factor(x):
    return np.pi * x / np.sin(np.pi * x)


def curvature_q(x):
    u = np.pi * x
    return (2 + 2 * u / np.tan(u)
            + u**2 * (1 + np.cos(u)**2) / np.sin(u)**2)


def airy_transmission(eps, k, thickness=None):
    """Matched waves; thickness None means no reflection at the far side."""
    barrier = PHI - eps + C * k**2 / MASS
    alpha = (MASS * FIELD / C)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * barrier / FIELD)
    k_in = np.sqrt((FERMI + eps) / C - k**2)
    if thickness is None:
        ca, cb = 1j, 1.0
    else:
        k_out = np.sqrt((FERMI + eps + FIELD * thickness) / C - k**2)
        g = -1j * k_out * MASS / alpha
        a, ap, b, bp = airy(alpha * (barrier / FIELD - thickness))
        ca, cb = np.pi * (bp - g * b), np.pi * (g * a - ap)
    psi = ca * ai + cb * bi
    slope = -alpha * (ca * aip + cb * bip)
    incident = (psi + slope / (1j * k_in * MASS)) / 2
    flux = -alpha * np.imag(np.conj(ca) * cb) / np.pi
    return flux / (MASS * k_in * np.abs(incident)**2)


d = energy_scale(PHI, FIELD)
action_fermi = float(triangle_action(PHI))
J_zero = PREFACTOR * d**2 * np.exp(-action_fermi)

# Action and its slope from quadrature and finite differences
assert abs(integrated_action(PHI, 0.0)[0] / action_fermi - 1) < 1e-6
step = 1e-3
slope = (integrated_action(PHI + step, 0.0)[0]
         - integrated_action(PHI - step, 0.0)[0]) / (2 * step)
assert abs(slope * d - 1) < 1e-5


# Thermal integral by direct quadrature, and its divergence at x = 1
def thermal_integrand(t, x):
    return np.exp(x * t - np.logaddexp(0, t))


for x in (0.05, 0.2, 0.5, 0.8, 0.95):
    left = quad(thermal_integrand, -40 / x, 0, args=(x,), limit=400)[0]
    right = quad(thermal_integrand, 0, 40 / (1 - x), args=(x,), limit=400)[0]
    assert abs(x * (left + right) / thermal_factor(x) - 1) < 1e-7
    if x == 0.05:
        assert abs(x * (left + right) - 1 - np.pi**2 * x**2 / 6) < 2e-5
growth = quad(thermal_integrand, 50, 100, args=(1.0,))[0]
assert abs(growth - 50) < 1e-6

# Peak, mean and spread of the total-energy distribution
eps, w_eps = energy_nodes(d)
shape = {}
for T in TEMPERATURES:
    kT = KB * T
    x = kT / d
    shape[T] = (kT * np.log(x / (1 - x)), -np.pi * kT / np.tan(np.pi * x),
                np.pi * kT / np.sin(np.pi * x))
    if T <= 500:
        p = w_eps * occupation(eps, kT) * np.exp(eps / d)
        mean = np.sum(p * eps) / np.sum(p)
        spread = np.sqrt(np.sum(p * (eps - mean)**2) / np.sum(p))
        peak = minimize_scalar(
            lambda e: np.logaddexp(0, e / kT) - e / d,
            bounds=(-0.5, 0.5), method="bounded",
            options={"xatol": 1e-9}).x
        assert np.allclose((peak, mean, spread), shape[T], atol=1e-5)

# Absolute current from an explicit sum over energy and transverse k
k, w_k = gauss_nodes(0.0, np.sqrt(25 * d * MASS / C), 40)
k_weight = w_k * k / (2 * np.pi)
E2, K2 = eps[:, None], k[None, :]


def current(spectrum, kT):
    return UNIT * np.sum(w_eps * occupation(eps, kT) * spectrum)


spectrum_wkb = np.exp(-triangle_action(PHI - E2 + C * K2**2 / MASS)) @ k_weight
J_full_zero = current(spectrum_wkb, 0)
assert abs(J_full_zero / (J_zero * (1 - 1.5 * d / PHI)) - 1) < 0.005
J_si = (sc.e**3 * (FIELD * 1e9)**2 / (16 * np.pi**2 * sc.hbar * PHI * sc.e)
        * np.exp(-action_fermi) * 1e-4)
assert abs(J_si / J_zero - 1) < 1e-8

# First curvature correction: its error must fall fourfold when d is halved
errors = []
for field in (FIELD, FIELD / 2):
    scale = energy_scale(PHI, field)
    x = KB * 300 / d
    full = normal_integral(lambda b: triangle_action(b, field), scale, x * scale)
    linear = (scale**2 * thermal_factor(x)
              * np.exp(-triangle_action(PHI, field)))
    errors.append(full / linear - 1 + scale / (4 * PHI) * curvature_q(x))
error_ratio = errors[0] / errors[1]
assert 3 < error_ratio < 5

# Airy transmission against direct integration of the wave equation
e0, k0 = 0.05, 0.4
b0 = PHI - e0 + C * k0**2 / MASS
kin0 = np.sqrt((FERMI + e0) / C - k0**2)
kout0 = np.sqrt((FERMI + e0 + FIELD * THICKNESS) / C - k0**2)
wave = solve_ivp(lambda z, y: [y[1], MASS / C * (b0 - FIELD * z) * y[0]],
                 (THICKNESS, 0.0), [1 + 0j, 1j * kout0 * MASS],
                 method="DOP853", rtol=1e-9, atol=1e-9)
psi0, slope0 = wave.y[:, -1]
direct = kout0 / (kin0 * abs((psi0 + slope0 / (1j * kin0 * MASS)) / 2)**2)
assert abs(airy_transmission(e0, k0, THICKNESS) / direct - 1) < 1e-5

# Sizes of neglected effects
spectrum_airy = airy_transmission(E2, K2) @ k_weight
spectrum_slab = airy_transmission(E2, K2, THICKNESS) @ k_weight


def image_action(barrier):
    return integrated_action(barrier, IMAGE)


image_zero = normal_integral(image_action, d, 0)
d_image = 2 * step / (image_action(PHI + step)[0] - image_action(PHI - step)[0])
rows = {}
for T in TEMPERATURES:
    kT = KB * T
    x = kT / d
    factor = thermal_factor(x)
    rows[T] = dict(
        x=x, factor=factor,
        first=factor * (1 - d / (4 * PHI) * (curvature_q(x) - 6)),
        wkb=current(spectrum_wkb, kT) / J_full_zero,
        airy=current(spectrum_airy, kT) / current(spectrum_airy, 0),
        slab=current(spectrum_slab, kT) / current(spectrum_slab, 0),
        image=normal_integral(image_action, d, kT) / image_zero)
    one_dim = PREFACTOR * normal_integral(triangle_action, d, kT)
    assert abs(one_dim / current(spectrum_wkb, kT) - 1) < 1e-5
for T in (300.0, 400.0, 500.0):
    assert abs(rows[T]["wkb"] / rows[T]["factor"] - 1) < 0.05
    assert abs(rows[T]["wkb"] / rows[T]["first"] - 1) < 0.01
assert rows[700.0]["wkb"] < 0.9 * rows[700.0]["factor"]
assert abs(rows[300.0]["airy"] / rows[300.0]["factor"] - 1) < 0.05
assert abs(rows[300.0]["image"] / rows[300.0]["factor"] - 1) < 0.05
assert abs(rows[300.0]["slab"] / rows[300.0]["factor"] - 1) < 0.25

kT400 = KB * 400
base400 = normal_integral(triangle_action, d, kT400)
drop_gain = normal_integral(triangle_action, d, kT400, PHI - BARRIER_DROP) / base400
heating_gain = rows[400.0]["factor"] / rows[300.0]["factor"]
equal_drop = d * np.log(heating_gain)
equal_gain = normal_integral(triangle_action, d, kT400, PHI - equal_drop) / base400
assert abs(equal_gain / heating_gain - 1) < 0.05
J_300 = J_zero * rows[300.0]["factor"]
J_image_300 = PREFACTOR * normal_integral(image_action, d, KB * 300)
assert J_image_300 > 3 * J_300

print(f"Barrier height: {PHI:.2f} eV")
print(f"Oxide tunnelling mass: {MASS:.2f} electron masses")
print(f"Oxide field: {FIELD * 10:.1f} MV/cm")
print(f"Oxide thickness: {THICKNESS:.1f} nm")
print(f"Emitter Fermi energy: {FERMI:.1f} eV")
print(f"Optical relative permittivity: {EPS_OPTICAL:.1f}")
print(f"Voltage across oxide: {FIELD * THICKNESS:.2f} V")
print(f"Tunnelling distance at Fermi level: {PHI / FIELD:.2f} nm")
print(f"WKB action at Fermi level: {action_fermi:.3f}")
print(f"Transmission at Fermi level: {np.exp(-action_fermi):.3e}")
print(f"Tunnelling energy scale d: {d:.5f} eV")
print(f"Temperature at which x = 1: {d / KB:.1f} K")
print(f"Linearised current density at 0 K: {J_zero:.3e} A/cm2")
print(f"Full WKB current density at 0 K: {J_full_zero:.3e} A/cm2")
print(f"Linearised current density at 300 K: {J_300:.3e} A/cm2")
for T, r in rows.items():
    print(f"{T:.0f} K: kT = {KB * T:.5f} eV, x = {r['x']:.4f}, "
          f"thermal factor = {r['factor']:.4f}")
    print(f"{T:.0f} K distribution: peak {shape[T][0]:.4f} eV, "
          f"mean {shape[T][1]:.4f} eV, std dev {shape[T][2]:.4f} eV")
    print(f"{T:.0f} K ratio J(T)/J(0): first curvature term {r['first']:.4f}, "
          f"full WKB {r['wkb']:.4f}")
    print(f"{T:.0f} K ratio J(T)/J(0): Airy {r['airy']:.4f}, "
          f"coherent film {r['slab']:.4f}, image force {r['image']:.4f}")
print(f"Curvature error ratio on halving d: {error_ratio:.3f}")
print(f"Energy scale with image force: {d_image:.5f} eV")
print(f"Image-force WKB current density at 300 K: {J_image_300:.3e} A/cm2")
print(f"Image-force gain over linearised current at 300 K: "
      f"{J_image_300 / J_300:.2f}")
print(f"Thermal-factor gain from 300 K to 400 K: {heating_gain:.4f}")
print(f"Trial barrier drop: {BARRIER_DROP * 1000:.1f} meV")
print(f"Current gain from trial barrier drop at 400 K: {drop_gain:.4f}")
print(f"Barrier drop equal to 300-400 K thermal gain: "
      f"{equal_drop * 1000:.2f} meV")
print(f"Emitter band-bottom weight exp(-E_F/d): {np.exp(-FERMI / d):.1e}")
print(f"Collector back-flow weight exp(-eV/d): "
      f"{np.exp(-FIELD * THICKNESS / d):.1e}")
print(f"Rough breakdown charge: {BREAKDOWN_CHARGE:.0f} C/cm2")
print(f"Time to inject it at 300 K, no image force: "
      f"{BREAKDOWN_CHARGE / J_300:.1e} s")
print(f"Time to inject it at 300 K, with image force: "
      f"{BREAKDOWN_CHARGE / J_image_300:.1e} s")
print("verified")
```

Output:

```
Barrier height: 3.20 eV
Oxide tunnelling mass: 0.42 electron masses
Oxide field: 8.0 MV/cm
Oxide thickness: 10.0 nm
Emitter Fermi energy: 10.0 eV
Optical relative permittivity: 2.1
Voltage across oxide: 8.00 V
Tunnelling distance at Fermi level: 4.00 nm
WKB action at Fermi level: 31.676
Transmission at Fermi level: 1.750e-14
Tunnelling energy scale d: 0.06735 eV
Temperature at which x = 1: 781.5 K
Linearised current density at 0 K: 5.396e-07 A/cm2
Full WKB current density at 0 K: 5.236e-07 A/cm2
Linearised current density at 300 K: 6.965e-07 A/cm2
300 K: kT = 0.02585 eV, x = 0.3839, thermal factor = 1.2909
300 K distribution: peak -0.0122 eV, mean -0.0310 eV, std dev 0.0869 eV
300 K ratio J(T)/J(0): first curvature term 1.2991, full WKB 1.2987
300 K ratio J(T)/J(0): Airy 1.2975, coherent film 1.2518, image force 1.3084
400 K: kT = 0.03447 eV, x = 0.5118, thermal factor = 1.6090
400 K distribution: peak 0.0016 eV, mean 0.0040 eV, std dev 0.1084 eV
400 K ratio J(T)/J(0): first curvature term 1.6219, full WKB 1.6213
400 K ratio J(T)/J(0): Airy 1.6181, coherent film 1.5531, image force 1.6450
500 K: kT = 0.04309 eV, x = 0.6398, thermal factor = 2.2205
500 K distribution: peak 0.0247 eV, mean 0.0636 eV, std dev 0.1495 eV
500 K ratio J(T)/J(0): first curvature term 2.2213, full WKB 2.2217
500 K ratio J(T)/J(0): Airy 2.2133, coherent film 2.1374, image force 2.2810
700 K: kT = 0.06032 eV, x = 0.8957, thermal factor = 8.7408
700 K distribution: peak 0.1297 eV, mean 0.5573 eV, std dev 0.5887 eV
700 K ratio J(T)/J(0): first curvature term 3.0226, full WKB 6.5072
700 K ratio J(T)/J(0): Airy 6.4084, coherent film 6.2952, image force 7.0923
Curvature error ratio on halving d: 3.826
Energy scale with image force: 0.06642 eV
Image-force WKB current density at 300 K: 8.803e-06 A/cm2
Image-force gain over linearised current at 300 K: 12.64
Thermal-factor gain from 300 K to 400 K: 1.2464
Trial barrier drop: 10.0 meV
Current gain from trial barrier drop at 400 K: 1.1615
Barrier drop equal to 300-400 K thermal gain: 14.84 meV
Emitter band-bottom weight exp(-E_F/d): 3.3e-65
Collector back-flow weight exp(-eV/d): 2.6e-52
Rough breakdown charge: 1 C/cm2
Time to inject it at 300 K, no image force: 1.4e+06 s
Time to inject it at 300 K, with image force: 1.1e+05 s
verified
```
